# Layer-resolved absorption in a germanium-on-silicon photodiode by transfer matrices: a numerical check

```python
"""
Layer-resolved absorption of a normal-incidence Ge-on-Si photodiode.
Result under test: for lossless outer media, R + T + sum(A_j) = 1, where
A_j = k0 Im(n_j^2) integral |E|^2 dz / (n_in |E_inc|^2) in layer j.
R, T: reflected and transmitted power fractions; A_j: absorbed fraction;
n = n' + i kappa: complex index for time factor exp(-i omega t);
k0: vacuum wave number; E: electric field; F = E'/(i k0): magnetic field.
Lengths are in nm, absorption coefficients in 1/cm, energies in eV.
Material parameters are rough typical values, not fitted data.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import airy, expit

wavelength = 1550.0
k0 = 2 * np.pi / wavelength
photon_eV = sc.h * sc.c / (wavelength * 1e-9 * sc.e)


def complex_index(n_real, alpha_cm):
    """Complex index from real index and power absorption coefficient."""
    return n_real + 1j * alpha_cm * 1e-7 * wavelength / (4 * np.pi)


def solve_stack(layers, n_in, n_out):
    """Return r, R, T and the forward, backward, interference parts of A_j."""
    E, F = 1.0 + 0j, n_out + 0j
    parts = []
    for n, d in reversed(layers):
        n = complex(n)
        a_right, b_right = (E + F / n) / 2, (E - F / n) / 2
        phase = np.exp(1j * k0 * n * d)
        a_left, b_left = a_right / phase, b_right * phase
        kr, ki = k0 * n.real, k0 * n.imag
        length = -np.expm1(-2 * ki * d) / (2 * ki) if ki > 0 else d
        mixed = a_left * np.conj(b_left) * (np.exp(2j * kr * d) - 1) / (2j * kr)
        loss = k0 * (n * n).imag
        parts.append([loss * abs(a_left)**2 * length,
                      loss * abs(b_right)**2 * length,
                      loss * 2 * mixed.real])
        E, F = a_left + b_left, n * (a_left - b_left)
    E_inc = (E + F / n_in) / 2
    r = (E - F / n_in) / (2 * E_inc)
    norm = np.real(n_in) * abs(E_inc)**2
    return r, abs(r)**2, np.real(n_out) / norm, np.array(parts[::-1]) / norm


# ---------------- rough device parameters ----------------
n_air, n_nitride, n_ge, n_si, n_oxide = 1.0, 2.0, 4.2, 3.48, 1.444
edge_eV, edge_strength = 0.77, 2.0e4      # eV, eV^(1/2)/cm
alpha_fc_ge, alpha_fc_si = 200.0, 60.0    # free-carrier loss, 1/cm
d_coat = wavelength / (4 * n_nitride)
d_top, d_int, d_bottom, d_oxide = 100.0, 1000.0, 200.0, 2000.0


def edge_alpha(gap):
    """Square-root direct absorption edge."""
    return edge_strength * np.sqrt(max(photon_eV - gap, 0.0)) / photon_eV


alpha_ge = edge_alpha(edge_eV)


def device(alpha_i=alpha_ge, alpha_top=alpha_ge, n_top=n_ge,
           thickness=d_int, oxide=d_oxide, coating=d_coat):
    return [(n_nitride, coating),
            (complex_index(n_top, alpha_top + alpha_fc_ge), d_top),
            (complex_index(n_ge, alpha_i), thickness),
            (complex_index(n_si, alpha_fc_si), d_bottom),
            (n_oxide, oxide)]


def useful(**changes):
    return solve_stack(device(**changes), n_air, n_si)[3][2].sum()


layers = device()
r, R, T, parts = solve_stack(layers, n_air, n_si)
A = parts.sum(axis=1)
closure = R + T + A.sum() - 1
assert abs(closure) < 1e-12

# Atomic-unit wave number agrees with 2 pi / wavelength.
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
assert abs(photon_eV / hartree_eV * sc.alpha / bohr_nm / k0 - 1) < 1e-8

# Direct integration of E'' = -k0^2 n^2 E with dissipation accumulated.
field, slope = 1.0 + 0j, 1j * k0 * n_si
A_ode = []
for n, d in reversed(layers):
    eps = complex(n)**2
    def wave(z, y, eps=eps):
        return [y[1] / d, -k0**2 * eps * d * y[0] / 1.0 * 1.0 * d / d * d / d,
                k0 * eps.imag * abs(y[0])**2]
    # State is (E, d E', dissipation), so both field entries have like size.
    def scaled_wave(z, y, eps=eps, d=d):
        return [y[1] / d, -k0**2 * eps * d * y[0],
                k0 * eps.imag * abs(y[0])**2]
    sol = solve_ivp(scaled_wave, (d, 0.0), [field, slope * d, 0j],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    field, slope = sol.y[0, -1], sol.y[1, -1] / d
    A_ode.append(-sol.y[2, -1].real)
inc = (field + slope / (1j * k0 * n_air)) / 2
A_ode = np.array(A_ode[::-1]) / (n_air * abs(inc)**2)
R_ode = abs((field - inc) / inc)**2
T_ode = n_si / (n_air * abs(inc)**2)
ode_error = max(np.max(abs(A - A_ode)), abs(R - R_ode), abs(T - T_ode))
assert ode_error < 1e-7

# One Ge film on Si: explicit sum over internal bounces.
film = complex_index(n_ge, alpha_ge)
r01 = (n_air - film) / (n_air + film)
r12 = (film - n_si) / (film + n_si)
t01, t10 = 2 * n_air / (n_air + film), 2 * film / (n_air + film)
t12 = 2 * film / (film + n_si)
p = np.exp(1j * k0 * film * d_int)
bounces = sum((-r01 * r12 * p * p)**m for m in range(60))
r_sum = r01 + t01 * t10 * r12 * p * p * bounces
T_sum = n_si / n_air * abs(t01 * t12 * p * bounces)**2
r_film, _, T_film, _ = solve_stack([(film, d_int)], n_air, n_si)
assert abs(r_film - r_sum) < 1e-12 and abs(T_film - T_sum) < 1e-12

# A thick absorbing layer remains accurate.
_, R_thick, T_thick, P_thick = solve_stack(device(thickness=2e5), n_air, n_si)
assert abs(R_thick + T_thick + P_thick.sum() - 1) < 1e-10

# Closure accepts wrong material data but detects missing interference.
_, R_bad, T_bad, P_bad = solve_stack(device(alpha_i=2 * alpha_ge), n_air, n_si)
assert abs(R_bad + T_bad + P_bad.sum() - 1) < 1e-12
assert abs(P_bad[2].sum() - A[2]) > 0.02
closure_no_mix = R + T + parts[:, :2].sum() - 1
assert abs(closure_no_mix) > 1e-6

# An absorbing entrance medium adds an incident-reflected cross term.
n_lossy = 1.5 + 0.1j
r_l, R_l, T_l, P_l = solve_stack(layers, n_lossy, n_si)
excess = R_l + T_l + P_l.sum() - 1
assert abs(excess - 2 * n_lossy.imag / n_lossy.real * r_l.imag) < 1e-12
assert abs(excess) > 1e-5

# Separate loss channels physically in a fine symmetric laminate.
fc_share = alpha_fc_ge / (alpha_ge + alpha_fc_ge)
eps_top = layers[1][0]**2
n_ib = np.sqrt(eps_top.real + 2j * eps_top.imag * (1 - fc_share))
n_fc = np.sqrt(eps_top.real + 2j * eps_top.imag * fc_share)
cells = 100
h = d_top / cells
laminate = [(n_ib, h / 4), (n_fc, h / 2), (n_ib, h / 4)] * cells
P_lam = solve_stack(layers[:1] + laminate + layers[2:], n_air, n_si)[3]
A_lam = P_lam.sum(axis=1)[1:1 + 3 * cells].reshape(cells, 3)
A_top_fc, A_top_ib = A[1] * fc_share, A[1] * (1 - fc_share)
assert abs(A_lam[:, 1].sum() / A_top_fc - 1) < 2e-3
assert abs(A_lam[:, [0, 2]].sum() / A_top_ib - 1) < 2e-3

# With no returning wave, the single-pass law is recovered.
matched = [(n_nitride, d_coat), (film, d_top), (film, d_int)]
_, R_m, _, P_m = solve_stack(matched, n_air, film)
a_nm = alpha_ge * 1e-7
beer = (1 - R_m) * np.exp(-a_nm * d_top) * -np.expm1(-a_nm * d_int)
assert abs(P_m[2].sum() - beer) < 1e-12
single_pass = ((1 - R) * np.exp(-(alpha_ge + alpha_fc_ge) * 1e-7 * d_top)
               * -np.expm1(-a_nm * d_int))

# Polished back of a thick lossless substrate, compared with phase average.
_, R_rev, T_rev, P_rev = solve_stack(layers[::-1], n_si, n_air)
assert abs(T_rev - T) < 1e-12
R_back = ((n_si - n_air) / (n_si + n_air))**2
A_back = A[2] + T * R_back * P_rev[2].sum() / (1 - R_back * R_rev)
phase_samples = 128
A_phase = np.mean([solve_stack(
    layers + [(n_si, j * wavelength / (2 * n_si * phase_samples))],
    n_air, n_air)[3][2].sum() for j in range(phase_samples)])
assert abs(A_back - A_phase) < 1e-9

# ---------------- comparisons and neglected effects ----------------
_, R_bare, _, P_bare = solve_stack(device(coating=0.0), n_air, n_si)
oxide_scan = [useful(oxide=d_oxide + x)
              for x in np.linspace(0, wavelength / (2 * n_oxide), 101)]
ge_scan = [useful(thickness=d_int * x) for x in np.linspace(0.98, 1.02, 81)]

gap_slope = -0.0004  # eV/K
temperature_result = []
for temperature in (233.0, 358.0):
    value = edge_alpha(edge_eV + gap_slope * (temperature - 300.0))
    temperature_result.append(
        (temperature, value, useful(alpha_i=value, alpha_top=value)))

junction_V, reduced_mass, breakdown = 2.0, 0.034, 0.1  # V, m_e, MV/cm
field_SI = junction_V / (d_int * 1e-9)


def franz_keldysh_alpha(electric_field):
    energy = ((sc.e * electric_field * sc.hbar)**2
              / (2 * reduced_mass * sc.m_e))**(1 / 3) / sc.e
    x = (edge_eV - photon_eV) / energy
    ai, aip, _, _ = airy(x)
    return (edge_strength / photon_eV * np.pi * np.sqrt(energy)
            * (aip**2 - x * ai**2))


assert abs(franz_keldysh_alpha(field_SI / 100) / alpha_ge - 1) < 5e-3
alpha_fk = franz_keldysh_alpha(field_SI)
A_fk = useful(alpha_i=alpha_fk)

narrowing = 0.05  # eV
alpha_narrow = edge_alpha(edge_eV - narrowing)
P_narrow = solve_stack(device(alpha_top=alpha_narrow), n_air, n_si)[3]
top_ib_narrow = (P_narrow[1].sum() * alpha_narrow
                 / (alpha_narrow + alpha_fc_ge))

doping, mass_optical = 2e19, 0.12  # 1/cm^3, m_e
omega = 2 * np.pi * sc.c / (wavelength * 1e-9)
plasma_sq = doping * 1e6 * sc.e**2 / (sc.epsilon_0 * mass_optical * sc.m_e)
dn_plasma = -plasma_sq / omega**2 / (2 * n_ge)
A_plasma = useful(n_top=n_ge + dn_plasma)

state_density, valley_gap = 1.0e19, 0.12  # 1/cm^3, eV
kT = sc.k * 300.0 / sc.e


def relative_density(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda x: np.sqrt(x) * expit(eta - x), 0, 60)[0]


eta = brentq(lambda x: relative_density(x) - doping / state_density, -5, 15)
gamma_occupation = expit(eta - valley_gap / kT)

aperture = 0.14
phase_error = sum(k0 * d * (np.real(n) - np.sqrt(np.real(n)**2 - aperture**2))
                  for n, d in layers)
amp_per_watt = sc.e * wavelength * 1e-9 / (sc.h * sc.c)

# ---------------- printed results ----------------
print(f"Wavelength: {wavelength:.0f} nm; photon energy: {photon_eV:.4f} eV")
print(f"Real indices nitride, Ge, Si, oxide: {n_nitride}, {n_ge}, {n_si}, {n_oxide}")
print(f"Nitride thickness: {d_coat:.2f} nm")
print(f"n+ Ge, i-Ge thickness: {d_top:.0f}, {d_int:.0f} nm")
print(f"p+ Si, oxide thickness: {d_bottom:.0f}, {d_oxide:.0f} nm")
print(f"Direct edge: {edge_eV:.3f} eV; strength: {edge_strength:.0f} eV^0.5/cm")
print(f"Ge interband coefficient: {alpha_ge:.1f} 1/cm")
print(f"Free-carrier loss n+ Ge, p+ Si: {alpha_fc_ge:.0f}, {alpha_fc_si:.0f} 1/cm")
print(f"i-Ge extinction index kappa: {film.imag:.5f}")
print(f"Reflection amplitude r: {r.real:.5f} {r.imag:+.5f} i")
print(f"Reflectance R: {100*R:.3f} %")
print(f"Transmittance T into substrate: {100*T:.3f} %")
print(f"Useful i-Ge absorption: {100*A[2]:.3f} %")
print(f"n+ Ge interband absorption: {100*A_top_ib:.3f} %")
print(f"n+ Ge free-carrier absorption: {100*A_top_fc:.4f} %")
print(f"p+ Si free-carrier absorption: {100*A[3]:.4f} %")
print(f"Total contact absorption: {100*(A[1]+A[3]):.3f} %")
print(f"Sum R + T + A: {100*(1+closure):.6f} %")
print(f"Closure error below 1e-12: {abs(closure) < 1e-12}")
print(f"i-Ge forward part: {100*parts[2,0]:.3f} %")
print(f"i-Ge backward part: {100*parts[2,1]:.3f} %")
print(f"i-Ge interference part: {100*parts[2,2]:+.3f} %")
print(f"Closure error without interference: {100*closure_no_mix:+.4f} %")
print(f"Largest difference from wave equation: {ode_error:.1e}")
print(f"i-Ge absorption with doubled coefficient: {100*P_bad[2].sum():.3f} %")
print(f"Responsivity, i-Ge only: {A[2]*amp_per_watt:.4f} A/W")
print(f"Responsivity, plus n+ Ge interband: {(A[2]+A_top_ib)*amp_per_watt:.4f} A/W")
print(f"Single-pass i-Ge estimate at same R: {100*single_pass:.3f} %")
print(f"Uncoated R, i-Ge absorption: {100*R_bare:.3f}, {100*P_bare[2].sum():.3f} %")
print(f"Oxide scan span: {wavelength/(2*n_oxide):.1f} nm")
print(f"i-Ge range over oxide scan: {100*min(oxide_scan):.3f} to {100*max(oxide_scan):.3f} %")
print(f"i-Ge range for 2% thickness error: {100*min(ge_scan):.3f} to {100*max(ge_scan):.3f} %")
print(f"Gap temperature slope: {1000*gap_slope:.2f} meV/K")
for temperature, value, result in temperature_result:
    print(f"At {temperature:.0f} K: alpha {value:.1f} 1/cm; i-Ge {100*result:.3f} %")
print(f"Junction voltage: {junction_V:.1f} V; reduced mass: {reduced_mass} m_e")
print(f"Field, rough breakdown: {field_SI*1e-8:.3f}, {breakdown:.3f} MV/cm")
print(f"Franz-Keldysh alpha: {alpha_fk:.1f} 1/cm; i-Ge {100*A_fk:.3f} %")
print(f"Contact gap narrowing: {1000*narrowing:.0f} meV")
print(f"With narrowing, n+ Ge interband: {100*top_ib_narrow:.3f} %")
print(f"With narrowing, i-Ge absorption: {100*P_narrow[2].sum():.3f} %")
print(f"n+ Ge doping: {doping:.1e} 1/cm3; optical mass: {mass_optical} m_e")
print(f"Plasma index shift: {dn_plasma:.4f}; i-Ge {100*A_plasma:.3f} %")
print(f"L-valley Fermi energy above band edge: {1000*eta*kT:.1f} meV")
print(f"Gamma-edge occupation: {100*gamma_occupation:.2f} %")
print(f"Polished substrate back R: {100*R_back:.2f} %; i-Ge {100*A_back:.3f} %")
print(f"Beam aperture: {aperture}; edge-ray one-pass phase error: {phase_error:.4f} rad")
print("done: every assertion held")
```

Printed output:

```
Wavelength: 1550 nm; photon energy: 0.7999 eV
Real indices nitride, Ge, Si, oxide: 2.0, 4.2, 3.48, 1.444
Nitride thickness: 193.75 nm
n+ Ge, i-Ge thickness: 100, 1000 nm
p+ Si, oxide thickness: 200, 2000 nm
Direct edge: 0.770 eV; strength: 20000 eV^0.5/cm
Ge interband coefficient: 4323.3 1/cm
Free-carrier loss n+ Ge, p+ Si: 200, 60 1/cm
i-Ge extinction index kappa: 0.05333
Reflection amplitude r: -0.36770 +0.13408 i
Reflectance R: 15.318 %
Transmittance T into substrate: 35.742 %
Useful i-Ge absorption: 44.503 %
n+ Ge interband absorption: 4.162 %
n+ Ge free-carrier absorption: 0.1925 %
p+ Si free-carrier absorption: 0.0831 %
Total contact absorption: 4.438 %
Sum R + T + A: 100.000000 %
Closure error below 1e-12: True
i-Ge forward part: 34.235 %
i-Ge backward part: 9.618 %
i-Ge interference part: +0.650 %
Closure error without interference: +0.3037 %
Largest difference from wave equation: 2.3e-11
i-Ge absorption with doubled coefficient: 66.907 %
Responsivity, i-Ge only: 0.5564 A/W
Responsivity, plus n+ Ge interband: 0.6084 A/W
Single-pass i-Ge estimate at same R: 28.409 %
Uncoated R, i-Ge absorption: 11.718, 46.395 %
Oxide scan span: 536.7 nm
i-Ge range over oxide scan: 33.858 to 47.930 %
i-Ge range for 2% thickness error: 44.095 to 44.503 %
Gap temperature slope: -0.40 meV/K
At 233 K: alpha 1391.7 1/cm; i-Ge 18.380 %
At 358 K: alpha 5761.5 1/cm; i-Ge 52.939 %
Junction voltage: 2.0 V; reduced mass: 0.034 m_e
Field, rough breakdown: 0.020, 0.100 MV/cm
Franz-Keldysh alpha: 4746.9 1/cm; i-Ge 47.411 %
Contact gap narrowing: 50 meV
With narrowing, n+ Ge interband: 6.689 %
With narrowing, i-Ge absorption: 43.413 %
n+ Ge doping: 2.0e+19 1/cm3; optical mass: 0.12 m_e
Plasma index shift: -0.0428; i-Ge 44.180 %
L-valley Fermi energy above band edge: 35.7 meV
Gamma-edge occupation: 3.70 %
Polished substrate back R: 30.64 %; i-Ge 47.052 %
Beam aperture: 0.14; edge-ray one-pass phase error: 0.0717 rad
done: every assertion held
```
